CARNOT THEOREM AND THERMODYNAMIC TEMPERATURE
From two reservoirs to a wet-steam cycle

CONVENTIONS

• t is any empirical temperature that rises with hotness. Reservoir 1 is hotter than reservoir 2: t₁ > t₂.
• An engine works in cycles and exchanges heat with these two reservoirs and no other body. Per cycle it takes Q₁ from reservoir 1, gives Q₂ to reservoir 2 and delivers work W > 0.
• First law: W = Q₁ − Q₂. Efficiency: η = W/Q₁.
• A reversible engine can run backwards: Q₁, Q₂ and W keep their sizes and change direction.
• An engine can be built to any size; Q₁, Q₂ and W then scale by one factor, and η stays.
• Second law, Kelvin: no process has as its sole effect the conversion of heat from one reservoir into work.
• Second law, Clausius: no process has as its sole effect the passage of heat from a colder to a hotter body.


PROBLEM 1. The Carnot theorem

(a) Show that Q₂ > 0 and 0 < η < 1 for every engine.
(b) Show that no engine between two given reservoirs beats a reversible one, and that all reversible ones share the same η.
(c) A reversible engine has η = 0.4. A rival engine between the same reservoirs is claimed to have η = 0.5. Which forbidden heat flow would follow for W = 100 J?

Solution

(a) Suppose Q₂ ≤ 0. The engine then draws |Q₂| from reservoir 2. Let the same amount |Q₂| flow by conduction from reservoir 1 to reservoir 2. Reservoir 2 is restored, and W > 0 has come from reservoir 1 alone. Kelvin's statement forbids this. Hence Q₂ > 0, Q₁ = W + Q₂ > W, and 0 < η < 1.

(b) Let X be any engine and R a reversible one. Suppose η_X > η_R.
Size R so that its work per cycle equals that of X. Run R backwards, driven by X.
Reservoir 1 receives W/η_R from R and loses W/η_X to X. Its net gain is

  ΔQ = W (1/η_R − 1/η_X) > 0.

No net work is left over, so by the first law reservoir 2 loses the same ΔQ. Heat has passed from cold to hot with no other effect, against Clausius. Hence

  η_X ≤ η_R.

If X is reversible too, the roles can be exchanged, which gives η_R ≤ η_X. The two are equal. The efficiency of a reversible engine therefore depends on t₁ and t₂ and not on the working substance.

(c) The reversed engine delivers 250 J to reservoir 1; the rival takes 200 J from it. Each cycle would lift ΔQ = 50.0 J from cold to hot. The claim is false.


PROBLEM 2. Cascading engines

(a) Write Q₁/Q₂ = f(t₁, t₂) for reversible engines. Find the condition that a third reservoir imposes on f.
(b) Deduce f(t₁, t₂) = φ(t₁)/φ(t₂), and show how far φ is determined.
(c) Test two candidates with b > 0: (i) f = 1 + b(t₁ − t₂); (ii) f = exp[b(t₁ − t₂)].

Solution

(a) By Problem 1, Q₁/Q₂ = 1/(1 − η) is a function of t₁ and t₂, and it exceeds 1 for t₁ > t₂.
Take t₁ > t₂ > t₃. The upper engine takes Q₁ at t₁ and gives Q₂ at t₂. Size the lower engine to take this Q₂ at t₂; it gives Q₃ at t₃. Reservoir 2 is unchanged after each joint cycle. The pair is thus a reversible engine between t₁ and t₃, and

  Q₁/Q₃ = (Q₁/Q₂)(Q₂/Q₃)
  f(t₁, t₃) = f(t₁, t₂) f(t₂, t₃).

(b) Choose a fixed t₀ colder than every temperature considered, and define φ(t) = f(t, t₀). The condition with t₃ = t₀ reads φ(t₁) = f(t₁, t₂) φ(t₂), so

  Q₁/Q₂ = φ(t₁)/φ(t₂).

φ is positive, and it rises with t because f > 1 for t₁ > t₂.
If ψ gives the same ratios, then ψ(t₁)/φ(t₁) = ψ(t₂)/φ(t₂) for all pairs, so ψ/φ is a constant. φ is fixed up to one positive factor.

(c) Candidate (i):

  f(t₁, t₂) f(t₂, t₃) − f(t₁, t₃) = b² (t₁ − t₂)(t₂ − t₃) > 0.

It fails the cascade condition and is excluded.
Candidate (ii): the exponents add, so the condition holds, with φ(t) proportional to exp(bt). An empirical scale on which reversible engines obey (ii) is a logarithmic one.


PROBLEM 3. The thermodynamic temperature

(a) Define T from φ and express η by it.
(b) A reference bath is assigned T = 300 K. A reversible engine takes 500 J from a hotter bath and gives 400 J to the reference bath. Find the temperature of the hotter bath.
(c) A middle bath is placed between these two, and two reversible engines run in cascade. Where must it lie for equal works? For equal efficiencies?

Solution

(a) Set T = K φ(t) with a constant K > 0. The constant cancels in ratios:

  Q₁/Q₂ = T₁/T₂
  η = 1 − Q₂/Q₁ = 1 − T₂/T₁.

Assigning a number to one reference state fixes K and with it the whole scale. T is positive and rises with hotness, as φ does.

(b) T₁ = T₂ Q₁/Q₂ = 375 K. The measurement uses two heats and no property of the working substance. The efficiency is 20.0 %.

(c) In the cascade Q₁/T₁ = Q_m/T_m = Q₂/T₂. Call this common ratio σ. The works are

  upper engine: σ(T₁ − T_m)
  lower engine: σ(T_m − T₂).

Equal works: T_m = (T₁ + T₂)/2 = 337.5 K. Equal steps of work mark equal steps of T.
Equal efficiencies: T_m/T₁ = T₂/T_m, so T_m = √(T₁T₂) = 335.4 K.
The total work σ(T₁ − T₂) is the same in both cases.


PROBLEM 4. The gas thermometer reads T

The gas-thermometer temperature θ is defined by pV = nRθ. Premises for the ideal gas: this law holds, and the internal energy U depends on θ alone, with C_V = dU/dθ > 0.

(a) Find Q₁/Q₂ for a reversible Carnot cycle of this gas: isotherm A→B at θ₁, adiabat B→C, isotherm C→D at θ₂, adiabat D→A.
(b) Relate θ to T.
(c) Evaluate the cycle for 1 mol, θ₁ = 450 K, θ₂ = 300 K, V_B/V_A = 2, and an assumed C_V = 2.5 nR.

Solution

(a) On an isotherm dU = 0, so the heat equals the work ∫p dV:

  Q₁ = nRθ₁ ln(V_B/V_A)
  Q₂ = nRθ₂ ln(V_C/V_D).

On an adiabat the first law gives C_V dθ = −nRθ dV/V. Integrated between θ₁ and θ₂:

  ln(V_C/V_B) = ∫ C_V dθ/(nRθ) = ln(V_D/V_A), with limits θ₂ to θ₁.

Both adiabats share the same integral, whatever C_V(θ) is. Hence V_C/V_B = V_D/V_A, which rearranges to V_B/V_A = V_C/V_D. The logarithms cancel:

  Q₁/Q₂ = θ₁/θ₂.

(b) The cycle is reversible, so Q₁/Q₂ = T₁/T₂ as well. Then T₁/θ₁ = T₂/θ₂ for every pair of temperatures, and T is proportional to θ. If both scales carry the same number at the reference state, T = θ.

(c) Q₁ = 2593 J, Q₂ = 1729 J and W = 864 J. The efficiency is 33.3 %. Each adiabat changes the volume by a factor (θ₁/θ₂)^(C_V/nR) = 2.76. The assumed C_V enters this factor and drops out of the heats.


PROBLEM 5. A thin cycle inside the two-phase dome

Wet steam is liquid water and its vapour in equilibrium at common T and p. Its quality x is the mass fraction of vapour. All quantities are per unit mass. The latent heat L is the heat of complete evaporation at constant T and p; Δv = v_vapour − v_liquid. Premise: in coexistence p depends on T alone, so each isotherm in the dome is an isobar.

(a) Run a reversible Carnot cycle between T and T − δT inside the dome, and find the slope dp/dT of the coexistence curve.
(b) Integrate the slope for a model steam: vapour an ideal gas of molecular mass m = 18.015 amu, liquid volume set to zero, and L = L₁ + k(T₁ − T). Take T₁ = 450 K and T₂ = 300 K, with assumed values L₁ = 2000 kJ/kg, k = 2 kJ/(kg K) and p₁ = p(T₁) = 1000 kPa.

Solution

(a) On the upper isotherm the quality rises by δx. The heat taken in is L δx.
In the p–v plane the cycle lies between the isobars p and p − δp. Its width is δx Δv, up to a relative change that vanishes with δT. To first order in δT the enclosed area is

  W = δx Δv δp.

The Carnot efficiency is δT/T. Hence δx Δv δp/(L δx) = δT/T, and in the limit

  dp/dT = L/(T Δv).

This is the Clapeyron equation. It follows from the Carnot efficiency applied to wet steam.

(b) Let r = k_B/m be the gas constant per unit mass. Then Δv = rT/p, and

  d(ln p)/dT = L/(rT²)
  ln(p/p₁) = (1/r) [(L₁ + kT₁)(1/T₁ − 1/T) − k ln(T/T₁)].

For the model steam the slope at T₁ is 21.4 kPa/K. At T₂ the latent heat is L₂ = 2300 kJ/kg and the pressure is p₂ = 5.38 kPa.


PROBLEM 6. Adiabats of wet steam and a cycle of finite height

(a) Express the heat absorbed reversibly by wet steam through dT and dx.
(b) Find Q₁/Q₂ for a reversible cycle of finite height in the dome: A→B evaporates at T₁, B→C expands adiabatically, C→D condenses at T₂, D→A compresses adiabatically.

Solution

(a) Let u_l and v_l belong to the saturated liquid, and Δu and Δv to the step from liquid to vapour. Then

  u = u_l + xΔu,  v = v_l + xΔv,  L = Δu + pΔv.

Let c dT = du_l + p dv_l be the heat taken up by liquid that is kept saturated. The first law gives

  δq = du + p dv
     = c dT + d(xΔu) + p d(xΔv)
     = c dT + d(xL) − xΔv dp.

By the Clapeyron equation Δv dp = L dT/T. The last two terms combine:

  δq = c dT + T d(xL/T).

(b) On an adiabat δq = 0, so d(xL/T) = −c dT/T. The right side contains no x. Between T₁ and T₂ the quantity xL/T therefore changes by the same amount on both adiabats, and the difference between them is conserved:

  (x_B − x_A) L₁/T₁ = (x_C − x_D) L₂/T₂.

The heats are Q₁ = (x_B − x_A)L₁ and Q₂ = (x_C − x_D)L₂. Hence

  Q₁/T₁ = Q₂/T₂,  η = 1 − T₂/T₁.

The thin cycles of Problem 5 fixed the slope of p(T); with that slope the finite cycle has the Carnot ratio. L and c set the qualities and the amounts of heat, and they cancel in η.


PROBLEM 7. The wet-steam cycle in numbers

Take the model steam of Problem 5 with an assumed constant c = 4 kJ/(kg K). The cycle evaporates from x_A = 0.1 to x_B = 0.9 at 450 K and condenses at 300 K.

(a) Find x_C and x_D, and check that the cycle stays inside the dome.
(b) Find the heats, the efficiency and the work of each step.
(c) An irreversible adiabatic expansion from B ends at T₂ with quality 0.80. Find the efficiency of the altered cycle. Can an adiabatic expansion from B end at T₂ with quality 0.70?

Solution

(a) For constant c the adiabat through quality x₁ at T₁ is

  x(T) = (T/L) [x₁L₁/T₁ + c ln(T₁/T)].

At T₂ this gives

  x_C = 0.733,  x_D = 0.270.

The bracket is positive for T₂ ≤ T ≤ T₁, so x > 0 throughout. At a stationary point of x(T) the adiabat condition requires x = cT/(L₁ + kT₁), which is at most 0.621. A maximum of x thus lies either there or at a corner, and all these values are below 1. The whole cycle lies inside the dome.

(b) Heats per kilogram of wet steam:

  Q₁ = (x_B − x_A)L₁ = 1600 kJ/kg
  Q₂ = (x_C − x_D)L₂ = 1067 kJ/kg
  W = Q₁ − Q₂ = 533 kJ/kg
  η = W/Q₁ = 33.3 %.

This is 1 − T₂/T₁, the value found for the ideal gas between the same temperatures in Problem 4.

Work of the steps. On an isotherm the work is pΔv times the change of x, and pΔv = rT in the model. On an adiabat it is the decrease of u. With zero liquid volume du_l = c dT and Δu = L − rT, so u = cT + x(L − rT) up to a constant.

  A→B, evaporation:   166 kJ/kg
  B→C, expansion:     628 kJ/kg
  C→D, condensation:  −64.2 kJ/kg
  D→A, compression:   −197 kJ/kg

Positive values are work delivered by the steam. Their sum is W.

(c) Heat still passes at T₁ and T₂ alone, and Q₁ is unchanged. Condensation now starts at the quality x′ reached by the expansion:

  η′ = 1 − (x′ − x_D)L₂/Q₁.

For x′ = 0.80 this gives η′ = 23.7 %, below the reversible value, as Problem 1 demands.
For x′ = 0.70 it would give η′ = 38.1 %, above the reversible value. The Carnot theorem excludes such an expansion. In general η′ ≤ η requires x′ ≥ x_C: no adiabatic expansion from B to T₂ within the dome ends with less vapour than the reversible one.